\section*{Density predictor and linear mixing for Schrödinger–Poisson equations in doped wells}

\section{Definitions and conventions}

A doped quantum well lies between undoped barriers of thickness $d_1$ and $d_2$, each ending at a metal gate. Growth is along $z$. The electrons have one parabolic band of constant mass $m$, the permittivity $\varepsilon$ is constant, and all donors are ionized, with density $N_D(z)$. The gates are at equal potential and fix the Fermi level, which is the zero of energy. The electrostatic potential $\phi$ vanishes at both gates, and so do the envelopes. Energies are in eV, lengths in nm and $\phi$ in V, so that an electron's electrostatic energy is numerically $-\phi$. With $B(z)$ the band edge at $\phi=0$, the equations are
\begin{align}
-\frac{\hbar^2}{2m}\psi_k''+(B-\phi)\psi_k&=E_k\psi_k, \label{se}\\
-\phi''&=C\,(N_D-n),\qquad C=\frac{e}{\varepsilon}, \label{pe}\\
n&=\sum_k N_k\,|\psi_k|^2 .
\end{align}
This is a mean-field (Hartree) model. The filling $N_k$ of a subband follows from the free motion in the plane, with two spins and in-plane energy $\epsilon=\hbar^2q^2/2m$:
\begin{equation}
N_k=2\int\!\frac{d^2q}{(2\pi)^2}\,f(E_k+\epsilon)
=\frac{m}{\pi\hbar^2}\int_0^\infty\!\frac{d\epsilon}{1+e^{(E_k+\epsilon)/kT}}
=N_2\ln\!\left(1+e^{-E_k/kT}\right),
\label{fill}
\end{equation}
where $N_2=mkT/\pi\hbar^2$. Its negative derivative, the thermally smeared density of states, is
\begin{equation}
g(E)=-\frac{dN}{dE}=\frac{N_2}{kT}\,f(E)>0,\qquad g_k=g(E_k).
\end{equation}

On $M$ interior nodes of spacing $h$, $-d^2/dz^2$ becomes the matrix $A$ with $2/h^2$ on the diagonal and $-1/h^2$ beside it. $A$ is positive definite because $\phi=0$ at the ends. The Hamiltonian is $(\hbar^2/2m)A+\mathrm{diag}(B-\phi)$, with orthonormal real eigenvectors $v_k$. Then $\psi_k=v_k/\sqrt h$ and $n_i=h^{-1}\sum_kN_kv_{ki}^2$. The problem to solve is
\begin{equation}
A\phi=C\,(N_D-n[\phi]).
\label{scf}
\end{equation}

\section{The two schemes}

Linear mixing computes the potential of the latest density and takes a fraction $\alpha$ of the change:
\begin{equation}
\phi\;\to\;\phi+\alpha\left[A^{-1}C(N_D-n[\phi])-\phi\right].
\label{mix}
\end{equation}
Mixing densities instead, $n_{j+1}=(1-\alpha)n_j+\alpha\,n[\phi_j]$ with $\phi_j=A^{-1}C(N_D-n_j)$, gives the same potentials: applying the affine map $A^{-1}C(N_D-\,\cdot\,)$ to both sides reproduces (\ref{mix}).

The predictor lets the density respond while Poisson's equation is being solved. It keeps the envelopes of the last Schrödinger solution, made at $\phi_{\rm o}$, and shifts each level at each point by the local change of potential energy, $-(\phi-\phi_{\rm o})$:
\begin{equation}
n_{\rm p}(\phi;\phi_{\rm o})_i=\frac{N_2}{h}\sum_k v_{ki}^2
\ln\!\left[1+\exp\frac{-E_k+\phi_i-\phi_{{\rm o},i}}{kT}\right].
\label{pred}
\end{equation}
The next potential solves the nonlinear equation
\begin{equation}
F(\phi)\equiv A\phi+C\left[n_{\rm p}(\phi;\phi_{\rm o})-N_D\right]=0 .
\label{inner}
\end{equation}
At a fixed point $\phi=\phi_{\rm o}$, so $n_{\rm p}=n[\phi]$ and (\ref{scf}) holds. The approximation in (\ref{pred}) therefore affects the path and not the answer.

\begin{verbatim}
phi = Thomas-Fermi potential
repeat
    E, v = lowest K eigenpairs of H(phi)
    ref  = phi
    repeat                            # inner Newton
        x    = (phi - ref - E[k]) / kT     # node i, level k
        n    = N2/h      * sum_k v^2 * log(1 + exp(x))
        s    = N2/(h kT) * sum_k v^2 / (1 + exp(-x))
        step = solve (A + C diag(s)) step = A phi + C (n - ND)
        phi  = phi - step
    until max|step| < inner tolerance
until max|phi - ref| < outer tolerance
\end{verbatim}

The logarithm must be evaluated in a form that does not overflow, such as $\max(x,0)+\ln(1+e^{-|x|})$. The Thomas--Fermi start uses the same inner solver with plane waves along $z$, that is, with the density $\pi^{-1}\int_0^\infty dq\,N(B-\phi+\hbar^2q^2/2m)$.

\section{Response of the density}

Both convergence rates depend on $\chi_{ij}=\partial n_i/\partial\phi_j$. A change $u$ of $\phi$ perturbs the Hamiltonian by $-\mathrm{diag}(u)$. With $U_{kl}=\sum_jv_{kj}u_jv_{lj}$, first-order perturbation theory gives
\begin{equation}
\delta E_k=-U_{kk},\qquad
\delta v_k=\sum_{l\ne k}\frac{U_{kl}}{E_l-E_k}\,v_l .
\end{equation}
The levels are simple, because a tridiagonal matrix with nonzero off-diagonal elements has no repeated eigenvalue. Since $\delta N_k=-g_k\delta E_k=g_kU_{kk}$,
\begin{equation}
h\,\delta n_i=\sum_kg_kU_{kk}v_{ki}^2
+\sum_{k\ne l}\frac{2N_k}{E_l-E_k}\,U_{kl}v_{ki}v_{li}.
\end{equation}
In the double sum $U_{kl}v_{ki}v_{li}$ is symmetric in $k,l$, so the coefficient may be replaced by its average over the exchange $k\leftrightarrow l$:
\begin{equation}
(\chi u)_i=\frac1h\sum_{kl}c_{kl}U_{kl}v_{ki}v_{li},\qquad
c_{kl}=\frac{N_k-N_l}{E_l-E_k},\quad c_{kk}=g_k .
\label{chi}
\end{equation}
Hence $u^T\chi u=h^{-1}\sum_{kl}c_{kl}U_{kl}^2\ge0$, because $N$ falls with energy.

This sign also settles existence and uniqueness. Let $W=\sum_k\int_{E_k}^\infty N\,dE\ge0$. From $\partial E_k/\partial\phi_i=-v_{ki}^2$ follows $\partial W/\partial\phi_i=hn_i$, so (\ref{scf}) states that the gradient of
\begin{equation}
G(\phi)=\tfrac12\phi^TA\phi-C\phi^TN_D+\frac Ch\,W(\phi)
\end{equation}
vanishes. The quadratic term makes $G$ grow in every direction, so a minimum exists. The second derivative $A+C\chi$ is positive definite everywhere, so there is no other stationary point.

\section{Stability of linear mixing}

Let $\phi=\phi^*+\delta$ near the solution $\phi^*$. Linearizing (\ref{mix}) gives $\delta\to[1-\alpha(1+A^{-1}C\chi)]\delta$. The eigenvalues defined by $C\chi u=\lambda Au$ are real and non-negative, since $A$ is positive definite and $\chi\ge0$. A mode is multiplied by $1-\alpha(1+\lambda)$ in each step, and all modes decay if
\begin{equation}
0<\alpha<\frac{2}{1+\lambda_{\max}} .
\label{limit}
\end{equation}
Some potential changes hardly alter the density, so the smallest $\lambda$ is close to zero; such modes shrink by $1-\alpha$. The best fixed weight makes the two extreme multipliers equal in size, $1-\alpha=\alpha(1+\lambda_{\max})-1$:
\begin{equation}
\alpha_{\rm b}=\frac{2}{2+\lambda_{\max}},\qquad
\rho_{\rm b}=1-\alpha_{\rm b}=\frac{\lambda_{\max}}{2+\lambda_{\max}} .
\label{best}
\end{equation}
For large $\lambda_{\max}$, $-\ln\rho_{\rm b}\approx2/(1+\lambda_{\max})$. Reducing an error by a factor $R$ then takes about $\frac12(1+\lambda_{\max})\ln R$ steps.

The size of $\lambda_{\max}$ follows from the Rayleigh quotient, $\lambda_{\max}\ge C\,u^T\chi u/u^TAu$ for any $u$. Take $u=1$ in the well, falling linearly to zero across the barriers. Then $u^TAu=h^{-1}(1/d_1+1/d_2)$. If few electrons are in the barriers, $u$ is uniform where they are. For uniform $u=1$, orthonormality gives $U_{kl}=\delta_{kl}$ and $u^T\chi u=h^{-1}\sum_kg_k$. Hence
\begin{equation}
\lambda_{\max}\gtrsim\frac{C\sum_kg_k}{1/d_1+1/d_2} .
\label{cap}
\end{equation}
This is the quantum capacitance of the filled subbands divided by the capacitance to the gates. Mixing slows down when doping fills more subbands or when the gates are moved away. In a nearly empty well $\lambda_{\max}$ is small and mixing is fast.

\section{Stability of the predictor}

\subsection{Inner iteration}

Component $i$ of $n_{\rm p}$ depends on $\phi_i$ alone and is convex and increasing in it. So $F$ is convex in each component, and its Jacobian is $J=A+C\,\mathrm{diag}(s)$ with $s\ge0$. The inverse of $J$ has no negative element. To see this, let $Jx\ge0$ and suppose that $x$ has a negative minimum. There $(Ax)_i\le0$ and $Cs_ix_i\le0$, so both must vanish, and the neighbours of node $i$ share the minimum. Repeating the argument carries the negative value to the node beside a gate, where the outer neighbour is zero and $(Ax)_i<0$, a contradiction.

A root $r$ of $F$ exists by the argument used for $G$, with $W/h$ replaced by the non-negative $\sum_i\int_{-\infty}^{\phi_i}n_{{\rm p},i}$. Let $x_1$ be the first Newton iterate from any $x_0$. Convexity gives
\begin{align}
F(x_1)&\ge F(x_0)+J(x_0)(x_1-x_0)=0,\\
0=F(r)&\ge F(x_1)+J(x_1)(r-x_1).
\end{align}
The second line reads $J(x_1)(x_1-r)\ge F(x_1)\ge0$, so $x_1\ge r$. The next step subtracts $J^{-1}F(x_1)\ge0$, so $x_2\le x_1$, and the argument repeats. After its first step Newton's method descends monotonically and is bounded below by $r$. The steps therefore tend to zero, and $F(x_j)=J(x_j)(x_j-x_{j+1})$ tends to zero with them. No damping is needed.

\subsection{Outer iteration}

Let $\delta_{\rm o}$ and $\delta$ be the errors before and after one outer step, and let $D$ be the diagonal matrix with $D_{ii}=h^{-1}\sum_kg_kv_{ki}^2$. To first order $n_{\rm p}=n^*+\chi\delta_{\rm o}+D(\delta-\delta_{\rm o})$. Inserting this in (\ref{inner}) and subtracting (\ref{scf}) gives
\begin{equation}
(A+CD)\,\delta=C\,(D-\chi)\,\delta_{\rm o}.
\label{outer}
\end{equation}
Only the difference between the true and the local response survives. For a uniform $\delta_{\rm o}$ it vanishes, since $U_{kl}\propto\delta_{kl}$ in (\ref{chi}) gives $\chi\delta_{\rm o}=D\delta_{\rm o}$. The part of the charge response that limits mixing in (\ref{cap}) is thus handled inside the Poisson solver.

The multipliers $\eta$ of (\ref{outer}) satisfy $C(D-\chi)w=\eta(A+CD)w$. Both matrices are symmetric and the right one is positive definite, so $\eta$ is real. To bound it, note that $c_{kl}$ is the mean of $g$ between two levels:
\begin{equation}
c_{kl}=\frac{1}{E_l-E_k}\int_{E_k}^{E_l}g\,dE\le\max(g_k,g_l)\le g_k+g_l ,
\end{equation}
because $g$ decreases with energy. Completeness of the eigenvectors gives $\sum_lU_{kl}^2=\sum_iv_{ki}^2u_i^2$, and therefore
\begin{equation}
u^TDu=\frac1h\sum_{kl}g_kU_{kl}^2=\frac1h\sum_{kl}\frac{g_k+g_l}{2}\,U_{kl}^2 .
\label{dd}
\end{equation}
Subtracting, $u^T(2D-\chi)u=h^{-1}\sum_{kl}(g_k+g_l-c_{kl})U_{kl}^2\ge0$. With $w$ scaled so that $w^T(A+CD)w=1$,
\begin{align}
1-\eta&=w^T(A+C\chi)w>0,\\
1+\eta&=w^T\left[A+C(2D-\chi)\right]w>0 .
\end{align}
So $-1<\eta<1$: within this model the outer iteration is locally convergent at every doping and every $T>0$, with no parameter to choose. This does not prove convergence from a distant start, and it sets no rate.

The rate is governed by $\frac12(g_k+g_l)-c_{kl}$, the error of the trapezoidal rule for the mean of $g$. It is small if $g$ is nearly linear between the levels that the potential error couples. Where $g$ is concave, below the Fermi level, it is negative; where $g$ is convex, above it, it is positive.

\section{Worked example}

The well is 30 nm wide with $5\times10^{18}$ cm$^{-3}$ donors, between barriers of 25 and 35 nm, at 300 K ($kT=25.85$ meV). The mass is $0.067\,m_0$ and the relative permittivity 12.9, so $C=1.4027$ V nm. The band offset is 0.25 eV, and the barrier edge at the gates lies 0.90 eV above the Fermi level. The grid spacing is 0.5 nm; halving it moves the lowest five levels by at most 0.26 meV.

Of the $1.50\times10^{13}$ cm$^{-2}$ donor electrons, $1.15\times10^{13}$ cm$^{-2}$ stay in the structure and the rest charge the gates. The lowest six levels and fillings are:

\begin{center}
\begin{tabular}{ccc}
$k$ & $E_k$ (meV) & $N_k$ ($10^{12}$ cm$^{-2}$)\\
1 & $-140.9$ & 3.95\\
2 & $-116.2$ & 3.26\\
3 & $-84.5$ & 2.39\\
4 & $-45.2$ & 1.38\\
5 & $2.3$ & 0.47\\
6 & $58.1$ & 0.07
\end{tabular}
\end{center}

For level 1, $\ln(1+e^{140.9/25.85})=5.455$, so $N_2=3.95\times10^{12}/5.455=7.24\times10^{11}$ cm$^{-2}$ and $N_2/kT=0.280$ nm$^{-2}$eV$^{-1}$. The Fermi factors of the six levels add up to 4.37, so $\sum g_k\approx1.22$ nm$^{-2}$eV$^{-1}$. Equation (\ref{cap}) then gives $1.4027\times1.22/(1/25+1/35)\approx25$. Diagonalizing $C\chi u=\lambda Au$ gives $\lambda_{\max}=30.45$, above the estimate as expected of a trial function.

The stability limit (\ref{limit}) is $\alpha<2/31.45=0.064$. The best weight is $2/32.45=0.062$, with $\rho_{\rm b}=0.938$. For the predictor, the eigenvalues of (\ref{outer}) reach 0.037 at most. Levels 5 and 6 illustrate the partial cancellation between $D$ and $\chi$: in units of $N_2/kT$ the average of $g_5=0.478$ and $g_6=0.096$ is 0.287, while $c_{56}=0.254$.

Unless stated otherwise, the runs start from the Thomas--Fermi potential, whose largest error here is 9.1 mV. They stop when the largest error is below $10^{-8}$ V. Errors are relative to a solution found by Newton's method with the full matrix $A+C\chi$. Each step costs one Schrödinger solution.

\begin{center}
\begin{tabular}{lc}
scheme & solutions needed\\
predictor & 4\\
mixing, $\alpha=\alpha_{\rm b}$ & 199\\
mixing, $\alpha=\alpha_{\rm b}/2$ & 363\\
mixing, $\alpha=0.1$ & not converged in 100
\end{tabular}
\end{center}

The predictor's errors are $9.8\times10^{-5}$, $2.6\times10^{-6}$, $8.9\times10^{-8}$ and $3.2\times10^{-9}$ V. The last ratio, 0.036, agrees with the largest $\eta$. The four steps used 11 inner Newton steps. For mixing at $\alpha_{\rm b}$, the estimate below (\ref{best}) gives $\frac12(31.5)\ln(9.1\times10^5)\approx216$ steps. At $\alpha=0.1$ the leading multiplier is $1-0.1\times31.45=-2.1$; after 100 steps the error is 0.06 V, an amplitude that the linear theory does not describe.

Started from $\phi=0$, where the well is almost empty, the predictor needs 5 solutions and mixing at the same $\alpha_{\rm b}$ needs 228. With the geometry held fixed and the best weight found anew for each doping, the comparison is:

\begin{center}
\begin{tabular}{cccc}
donors (cm$^{-3}$) & $\lambda_{\max}$ & mixing & predictor\\
$1\times10^{18}$ & 4.0 & 30 & 3\\
$2\times10^{18}$ & 15.8 & 103 & 4\\
$5\times10^{18}$ & 30.5 & 199 & 4
\end{tabular}
\end{center}

At 77 K and $5\times10^{19}$ cm$^{-3}$, evaluated at the Thomas--Fermi potential, $\lambda_{\max}=81$ while $\eta$ runs from $-0.003$ to $0.044$. This doping serves as a numerical stress case, not as a device.

\section{Cost and failure modes}

With $K$ levels kept, one density evaluation costs $O(MK)$ operations and one tridiagonal solution $O(M)$, so an inner Newton step is cheap. Newton's method with the exact $\chi$ took 4 steps here, to a last step below $10^{-10}$ V. With $\chi$ built as a dense matrix, it needs $M^2$ storage, $O(M^3)$ work for the solution, and a sum over pairs of levels. Conjugate gradients with $A+CD$ as preconditioner avoid the matrix, because they only apply $\chi$ to vectors. The comparison covers mixing with a fixed weight, not schemes that extrapolate from several earlier iterates.

\emph{Stopping.} A mixing step changes a mode by $-\alpha(1+\lambda)$ times its error. For $\lambda\approx0$ and $\alpha=0.062$ the error left after the step is $(1-\alpha)/\alpha\approx15$ times the visible change, so a small change is no proof of convergence. For the predictor, the error left in a mode is $|\eta|/(1-\eta)$ times the last change, at most 0.04 here.

\emph{Too few levels.} The bound on $\eta$ uses completeness. Omitted levels must have negligible $g_k$, also after the upward shift of $\phi$ in the inner solution.

\emph{Low temperature.} As $T\to0$ the slope $s$ becomes a step function of $\phi$, and the inner Newton method loses its smooth Jacobian. The monotone descent needs only convexity and holds at every $T>0$; in the worked example the inner iteration still converges at 0.1 K, in at most 9 steps.

\emph{Other models.} A permittivity that varies with $z$, or a mass for the motion along $z$ that does so while the in-plane mass stays constant, keeps $A$ and the Hamiltonian symmetric and tridiagonal with the same signs, and the proofs carry over. If the in-plane mass varies with $z$ too, the Hamiltonian depends on $q$ and (\ref{fill}) no longer holds. A fixed electron number, or an exchange-correlation potential that depends on $n$, changes (\ref{outer}), and the bound is then not established.

\section{Relation to real wells}

The parameters are rough values for GaAs between Al$_{0.3}$Ga$_{0.7}$As barriers. The doping is near the upper end of what silicon donors supply in GaAs. The product of $N_D^{1/3}$ and the donor Bohr radius is 1.74, far above the rough value of 0.25 at which donors become metallic, so full ionization is reasonable.

The levels are less certain than their digits suggest. At the peak density of $4.8\times10^{18}$ cm$^{-3}$, local exchange, $(e^2/4\pi\varepsilon)(3n/\pi)^{1/3}$, lowers the energy by about 19 meV. The band edge lies up to $E_F=151$ meV below the Fermi level. A two-band estimate of nonparabolicity, $aE_F^2$ with $a=(1-m/m_0)^2/E_g$ and $E_g=1.42$ eV, gives 14 meV. A rough mobility of 1500 cm$^2$/Vs corresponds to $\hbar/\tau\approx12$ meV. This is a lower estimate of the level broadening, because small-angle scattering by donors shortens the lifetime of a state but hardly affects the mobility. These effects are comparable with the smallest level spacing, 25 meV. The model also smooths out the random positions of the donors. For uncorrelated donors and a Thomas--Fermi screening length $\lambda_s\approx4$ nm, the local potential energy fluctuates by about $(e/4\pi\varepsilon)\sqrt{2\pi N_D\lambda_s}\approx40$ meV (root mean square), before averaging over the envelopes.

Nonparabolicity also raises the density of states at the Fermi level by $2aE_F\approx19\%$, and by (\ref{cap}) it may raise $\lambda_{\max}$ by up to about that much. Mixing would become slower still.

Some other corrections are small. Giving the barriers their own permittivity (12.05) and mass along $z$ ($0.092\,m_0$) moves the lowest five levels by less than 4 meV. About 1\% of the electrons at the density peak would occupy the L valleys, taken 0.29 eV higher, and 0.6\% of all electrons are in the barriers. The WKB transmission to the nearer gate at the Fermi level is about $10^{-21}$ with the well mass used in the barrier, and about $10^{-25}$ with the barrier mass. At 300 K, leakage would instead be carried by electrons thermally excited to about 0.74 eV above it (0.78 eV with the barrier mass), where the transmission times the Boltzmann factor peaks near $10^{-14}$. The largest barrier field, 0.28 MV/cm, is below the rough bulk GaAs breakdown field of 0.4 MV/cm. Avalanche breakdown is not the limit here in any case, since the potential drop across the nearer barrier, 0.70 V, is smaller than the band gap.
